\section*{Wagner's boundary-layer criterion for the active-to-passive transition of silicon, part 1}

(Sections cited here and not found follow in the second part.)

\section{The oxygen balance and the transition pressure}

\subsection{Definitions and conventions}

A flat silicon surface at temperature $T$ faces an inert carrier gas that contains a little oxygen. The coordinate $y$ is the distance from the surface into the gas, and $x$ is the distance along the surface from its leading edge. The subscript O stands for the molecule O$_2$ and the subscript S for the molecule SiO. The diffusivities of these two species in the carrier gas are $D_{\rm O}$ and $D_{\rm S}$, and their ratio is
\begin{equation}
\rho=\frac{D_{\rm S}}{D_{\rm O}} .
\label{eq:rho}
\end{equation}
The O$_2$ pressure far from the surface is $p_{\rm O}$, and the SiO pressure in the gas touching the surface is $p_{\rm w}$. Molar concentrations follow from the ideal-gas law, $c=p/RT$, with $R$ the gas constant. Both fluxes, $J_{\rm O}$ toward the surface and $J_{\rm S}$ away from it, are counted as positive numbers, in moles per area and time.

Bare silicon can be consumed by the reaction
\begin{equation}
{\rm Si(s)}+\tfrac12\,{\rm O_2(g)}\rightarrow{\rm SiO(g)} .
\label{eq:active}
\end{equation}
The product leaves as a gas and the surface stays bare. This is active oxidation. In passive oxidation solid SiO$_2$ forms and covers the silicon. The quantity sought is the oxygen pressure $p_{\rm O}^*$ at which a bare surface turns passive when $p_{\rm O}$ is slowly raised.

The following assumptions are made. The gas is a continuum at uniform temperature. O$_2$ and SiO are dilute, so each diffuses through the carrier independently of the other. Every O$_2$ molecule that reaches the surface reacts there, so the O$_2$ pressure at the wall is negligible compared with $p_{\rm O}$. The incoming gas contains no SiO, and SiO does not react with O$_2$ within the gas. Oxide nucleates without a supersaturation. The second half of the text examines what happens when several of these assumptions are relaxed.

\subsection{The SiO pressure at which oxide is stable}

Silicon, its oxide and gaseous SiO are connected by
\begin{equation}
{\rm Si(s)}+{\rm SiO_2(s)}\rightleftharpoons 2\,{\rm SiO(g)} .
\label{eq:coexist}
\end{equation}
Let $\mu_{\rm Si}$ and $\mu_{\rm SiO_2}$ be the chemical potentials of the solids, and write that of the gas as $\mu^\circ_{\rm S}+RT\ln(p/p^\circ)$, with $p^\circ=1$ bar. The standard free energy of reaction \eqref{eq:coexist} from left to right is
\begin{equation}
\Delta G=2\mu^\circ_{\rm S}-\mu_{\rm Si}-\mu_{\rm SiO_2} .
\label{eq:dG}
\end{equation}
The free-energy change when two moles of SiO at pressure $p$ condense into one mole of each solid is
\begin{equation}
\mu_{\rm Si}+\mu_{\rm SiO_2}-2\mu^\circ_{\rm S}-2RT\ln\frac{p}{p^\circ}
=-\Delta G-2RT\ln\frac{p}{p^\circ} .
\label{eq:condense}
\end{equation}
It vanishes at the equilibrium pressure
\begin{equation}
p_{\rm eq}=p^\circ\exp\!\left(-\frac{\Delta G}{2RT}\right) .
\label{eq:peq}
\end{equation}
The factor 2 in the exponent is there because the reaction makes two molecules of SiO. Since \eqref{eq:peq} gives $\Delta G=-2RT\ln(p_{\rm eq}/p^\circ)$, the change \eqref{eq:condense} equals $-2RT\ln(p/p_{\rm eq})$. It is negative for $p>p_{\rm eq}$, where SiO condenses to silicon and oxide. For $p<p_{\rm eq}$ it is positive, and oxide in contact with silicon is converted to SiO.

The same conclusion follows from the free energy of a closed box. SiO gas at initial pressure $p_0$ fills a volume $V$. When the pressure has dropped to $p$, the amount $(p_0-p)V/RT$ of SiO has condensed, half as many moles of each solid have formed, and the gas holds $pV/RT$ moles. The Helmholtz energy of an ideal gas is its amount times $\mu-RT$. Neglecting the volume of the solids and collecting the terms that contain $p$ gives
\begin{equation}
F(p)=\text{const}+Vp\left[\frac{\Delta G}{2RT}+\ln\frac{p}{p^\circ}-1\right].
\label{eq:box}
\end{equation}
Its derivative, $V[\Delta G/2RT+\ln(p/p^\circ)]$, vanishes at $p_{\rm eq}$, and its second derivative, $V/p$, is positive. A box started above $p_{\rm eq}$ therefore ends at $p_{\rm eq}$. A box started below it has its lowest free energy at the starting pressure, with nothing condensed. Direct numerical minimization of \eqref{eq:box}, from $5p_{\rm eq}$ and from $0.5p_{\rm eq}$, gave these two outcomes to within one part in $10^4$.

\subsection{Fluxes and the balance of oxygen atoms}

The boundary-layer thickness $\delta$ of a species is defined through its flux at the wall: it is the thickness of a still film that would pass the same flux for the same difference in concentration. For O$_2$ the concentration rises from nearly zero at the wall to $p_{\rm O}/RT$ far away. For SiO it falls from $p_{\rm w}/RT$ to zero. Fick's law then gives
\begin{equation}
J_{\rm O}=\frac{D_{\rm O}\,p_{\rm O}}{\delta_{\rm O}RT},
\qquad
J_{\rm S}=\frac{D_{\rm S}\,p_{\rm w}}{\delta_{\rm S}RT} .
\label{eq:fluxes}
\end{equation}
The two thicknesses need not be equal, because the layers are shaped by flow and diffusion together.

A bare surface in a steady state stores no oxygen. Each arriving O$_2$ molecule brings two oxygen atoms, and each departing SiO molecule removes one. Hence
\begin{equation}
J_{\rm S}=2J_{\rm O} .
\label{eq:balance}
\end{equation}
Inserting \eqref{eq:fluxes}, cancelling $RT$ and solving for the wall pressure gives
\begin{equation}
p_{\rm w}=2p_{\rm O}\,\frac{D_{\rm O}}{D_{\rm S}}\,\frac{\delta_{\rm S}}{\delta_{\rm O}} .
\label{eq:pw}
\end{equation}
The SiO pressure at the wall rises in proportion to the oxygen supply. The surface remains bare as long as $p_{\rm w}<p_{\rm eq}$. Setting $p_{\rm w}=p_{\rm eq}$ and solving for $p_{\rm O}$ gives the transition pressure for any pair of thicknesses,
\begin{equation}
p_{\rm O}^*=\frac12\,\frac{D_{\rm S}}{D_{\rm O}}\,\frac{\delta_{\rm O}}{\delta_{\rm S}}\;p_{\rm eq} .
\label{eq:general}
\end{equation}

The criterion can also be read as a balance for oxide already present. Suppose that small patches of oxide are spread densely over the bare silicon and that reaction \eqref{eq:coexist} is fast enough to hold the gas along the whole wall at $p_{\rm eq}$. Oxygen atoms then leave at the rate $D_{\rm S}p_{\rm eq}/(\delta_{\rm S}RT)$ and arrive at the rate $2D_{\rm O}p_{\rm O}/(\delta_{\rm O}RT)$. The difference is stored as oxide. It is negative below the pressure \eqref{eq:general}, where the patches shrink, and positive above it, where they grow. The transition is thus the point at which the gas can no longer carry SiO away as fast as oxygen arrives.

\subsection{The square-root law for the thickness}

Wagner's form of the criterion takes $\delta=aD^{1/2}$ with the same $a$ for both species. Then $\delta_{\rm O}/\delta_{\rm S}=(D_{\rm O}/D_{\rm S})^{1/2}=\rho^{-1/2}$, and \eqref{eq:general} becomes
\begin{equation}
\boxed{\;p_{\rm O}^*=\frac12\left(\frac{D_{\rm S}}{D_{\rm O}}\right)^{1/2}p_{\rm eq}\;}
\label{eq:wagner}
\end{equation}
The factor $\tfrac12$ comes from the two oxygen atoms in O$_2$. One full power of $\rho$ comes from Fick's law, and the thicknesses take back half a power: the species that diffuses more slowly has the thinner layer, which partly makes up for its low diffusivity.

A flow that produces the square root is plug flow, in which the gas slides along the surface at uniform speed $U$. With diffusion along $x$ neglected, each concentration obeys
\begin{equation}
U\frac{\partial c}{\partial x}=D\frac{\partial^2c}{\partial y^2} .
\label{eq:plug}
\end{equation}
Take O$_2$ first, with $c=0$ at $y=0$ and $c=c_\infty$ far away and at $x=0$. Try $c=f(\eta)$ with $\eta=\tfrac12y\,(U/Dx)^{1/2}$. Because $\eta\propto x^{-1/2}$, the derivatives are
\begin{equation}
\frac{\partial c}{\partial x}=-\frac{\eta}{2x}f',
\qquad
\frac{\partial^2c}{\partial y^2}=\frac{U}{4Dx}f'' .
\label{eq:derivs}
\end{equation}
Substitution in \eqref{eq:plug} and multiplication by $4x/U$ leave $f''=-2\eta f'$, so that $f'=A\,e^{-\eta^2}$. The total rise $c_\infty=A\int_0^\infty e^{-\eta^2}d\eta=A\sqrt\pi/2$ fixes $A=2c_\infty/\sqrt\pi$. The flux to the wall is
\begin{equation}
J=D\left.\frac{\partial c}{\partial y}\right|_{0}
=\frac{D}{2}\left(\frac{U}{Dx}\right)^{1/2}\frac{2c_\infty}{\sqrt\pi}
=\frac{Dc_\infty}{\delta},
\qquad
\delta=\left(\frac{\pi Dx}{U}\right)^{1/2} .
\label{eq:delta}
\end{equation}
The coefficient $a=(\pi x/U)^{1/2}$ contains no diffusivity, as required.

For SiO, suppose that its wall concentration $c_{\rm w}$ does not vary with $x$. Then $c_{\rm w}-c$ satisfies the problem just solved, with $c_\infty$ replaced by $c_{\rm w}$, and the outward flux is $D_{\rm S}c_{\rm w}/\delta_{\rm S}$. Both fluxes fall as $x^{-1/2}$, so the balance \eqref{eq:balance} holds at every $x$ with one constant $c_{\rm w}$. The supposition is therefore consistent, and in this model the whole surface reaches the transition at the same oxygen pressure.

Surface renewal leads to the same law. If parcels of gas rest against the surface and are replaced from time to time, \eqref{eq:plug} holds with $x/U$ replaced by the time $t$ since the parcel arrived, and $\delta=(\pi Dt)^{1/2}$ at that moment. Averaging the flux over the stay changes only the factor $a$, which is common to both species.

\subsection{Other flows}

If $\delta=aD^n$ with a common $a$, then $\delta_{\rm O}/\delta_{\rm S}=\rho^{-n}$, and \eqref{eq:general} gives
\begin{equation}
p_{\rm O}^*=\tfrac12\,\rho^{\,1-n}\,p_{\rm eq} .
\label{eq:n}
\end{equation}
For a still film of one fixed thickness, $n=0$ and the full ratio $\rho$ appears. For equal diffusivities the result is $\tfrac12p_{\rm eq}$ whatever the flow.

A viscous gas does not slide along a solid. Close to the wall its speed is $\gamma y$, with $\gamma$ the shear rate. If $\gamma$ is uniform, then
\begin{equation}
\gamma y\frac{\partial c}{\partial x}=D\frac{\partial^2c}{\partial y^2} .
\label{eq:shear}
\end{equation}
Set $c=f(s)$ with $s=y/\ell$ and $\ell=(Dx/\gamma)^{1/3}$. Now $\partial c/\partial x=-sf'/(3x)$ and $\partial^2c/\partial y^2=f''/\ell^2$, so
\begin{equation}
f''=-\frac{\gamma\ell^3}{3Dx}\,s^2f'=-\frac{s^2}{3}f',
\qquad
f'=A\,e^{-s^3/9} .
\label{eq:leveque}
\end{equation}
The total rise gives $A=c_\infty/I$ with the pure number $I=\int_0^\infty e^{-s^3/9}ds$. The flux is $Dc_\infty/(I\ell)$, hence $\delta=I\ell\propto D^{1/3}$. This is the case $n=\tfrac13$, and the exponent of $\rho$ in \eqref{eq:n} rises from $\tfrac12$ to $\tfrac23$.

These results were tested by solving the two transport equations numerically, step by step along the surface, with no thickness supplied. The conditions imposed were zero O$_2$ at the wall, fixed O$_2$ and no SiO in the incoming gas, and the flux balance \eqref{eq:balance}. The inputs were $D_{\rm O}=2.8$ cm$^2$/s and either $U=100$ cm/s or $\gamma=200$ s$^{-1}$. The values of $p_{\rm O}^*/p_{\rm eq}$ at $x=10$ cm were:
\begin{center}
\begin{tabular}{llcc}
flow & $\rho$ & numerical & eq.~\eqref{eq:n}\\
plug & 0.64 & 0.4002 & 0.4000\\
plug & 0.25 & 0.2501 & 0.2500\\
shear & 0.64 & 0.3713 & 0.3713\\
shear & 0.25 & 0.1984 & 0.1984
\end{tabular}
\end{center}
At $x=1$ cm the agreement was also within 0.5\%, as expected if the wall pressure is uniform. In plug flow the O$_2$ thickness matched \eqref{eq:delta} within the same margin at both places.

\section{A worked case and the limits of the criterion}

\subsection{Symbols and results carried over}

The subscripts O and S denote O$_2$ and SiO, $\rho=D_{\rm S}/D_{\rm O}$, and $p_{\rm O}$ is the O$_2$ pressure far from the surface. The SiO pressure in equilibrium with silicon and its oxide is $p_{\rm eq}=p^\circ\exp(-\Delta G/2RT)$. Bare silicon turns passive at $p_{\rm O}^*=\tfrac12\rho^{1/2}p_{\rm eq}$, eq.~\eqref{eq:wagner}, if the layer thicknesses vary as $D^{1/2}$. In plug flow of speed $U$ they are $\delta=(\pi Dx/U)^{1/2}$. The general form for $\delta\propto D^n$ is \eqref{eq:n}, and for arbitrary thicknesses it is \eqref{eq:general}.

\subsection{Silicon in argon at 1400 K}

The example uses rough, round inputs in the regime of silicon annealed in argon at atmospheric pressure. They are $\Delta H=680$ kJ/mol and $\Delta S=330$ J/(mol K) for reaction \eqref{eq:coexist}, $D_{\rm O}=2.8$ cm$^2$/s and $\rho=0.64$, so that $D_{\rm S}=1.792$ cm$^2$/s. The gas moves at $U=100$ cm/s, and the fluxes are evaluated at $x=10$ cm. The total pressure is 760 Torr.

The free energy is
\begin{equation}
\Delta G=\Delta H-T\Delta S=680-1400\times0.330=218\ \text{kJ/mol},
\label{eq:dGnum}
\end{equation}
and \eqref{eq:peq} gives
\begin{equation}
p_{\rm eq}=(1\ \text{bar})\exp\!\left(-\frac{218\,000}{2\times8.314\times1400}\right)=0.0643\ \text{Torr} .
\label{eq:peqnum}
\end{equation}
With $\rho^{1/2}=0.80$ the transition pressure is
\begin{equation}
p_{\rm O}^*=\tfrac12\times0.80\times0.0643=0.0257\ \text{Torr}=3.43\ \text{Pa},
\label{eq:pstarnum}
\end{equation}
which is about 34 ppm of the total pressure. The digits are kept so that the arithmetic can be followed. The inputs do not support more than one significant figure, as shown below for the free energy. The ratio $\rho$ is also uncertain: because $p_{\rm O}^*$ varies as $\rho^{1/2}$, a value of 0.8 in place of 0.64 would raise the transition pressure by 12\%.

The layer thicknesses are
\begin{align}
\delta_{\rm O}&=\left(\frac{\pi\times2.8\times10}{100}\right)^{1/2}=0.938\ \text{cm},\\
\delta_{\rm S}&=\left(\frac{\pi\times1.792\times10}{100}\right)^{1/2}=0.750\ \text{cm}.
\label{eq:deltas}
\end{align}
The O$_2$ flux at the transition follows from \eqref{eq:fluxes}. In SI units it is
\begin{equation}
J_{\rm O}=\frac{2.8\times10^{-4}\times3.43}{9.38\times10^{-3}\times8.314\times1400}\ \frac{\text{mol}}{\text{m}^2\,\text{s}},
\label{eq:JO}
\end{equation}
or $8.80\times10^{-10}$ mol/(cm$^2$ s). The SiO flux is twice this, $1.76\times10^{-9}$ mol/(cm$^2$ s). Each mole of SiO removes one mole of silicon, whose volume is roughly 12 cm$^3$, so the surface recedes at
\begin{equation}
1.76\times10^{-9}\times12\ \text{cm/s}=12.7\ \text{nm/min} .
\label{eq:loss}
\end{equation}
Below the transition the loss is proportional to $p_{\rm O}$, by \eqref{eq:fluxes} and \eqref{eq:balance}. Within the plug-flow model, \eqref{eq:loss} is therefore the fastest active loss at this temperature, place and gas speed. The loss varies as $(U/x)^{1/2}$, whereas the transition pressure depends on neither $U$ nor $x$.

The balance of oxygen atoms has given the pressure at which bare silicon turns passive, and with rough inputs for argon at 1400 K the plug-flow model puts it at about 0.026 Torr. It remains to examine how this value depends on temperature and on errors in the free energy, how wall friction, burning of SiO in the gas and smaller effects change it, and what it means for real furnaces.

Numerical values quoted here were computed with a short program.
